# High-Frequency Absorption and DC Mobility for Energy-Dependent Scattering: test program

```python
# Result under test: for a nondegenerate parabolic band with
# tau(E) = tau0*(E/kT)^(-1/2), the high-frequency absorption rate <1/tau>
# is 32/(9 pi) times the rate 1/<tau> inferred from the dc mobility, while
# the integral of Re sigma over frequency stays pi n e^2/(2 m).
# Symbols: x = E/kT; w = omega*tau0; S = sigma/(n e^2 tau0/m);
# <F> = average with weight x^(3/2) exp(-x); u = hbar*omega/kT.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma, kv

pi = np.pi
nodes, gl_weights = np.polynomial.legendre.leggauss(400)
speed = 3.75 * (nodes + 1)            # x = speed^2, up to x = 56
x = speed**2
dx = 3.75 * gl_weights * 2 * speed
boltz = np.exp(-x)


def avg(values):
    return np.sum(dx * x**1.5 * boltz * values) / gamma(2.5)


def re_s(w):
    tau = x**-0.5
    return avg(tau / (1 + (w * tau)**2))


def kinetic_s(w):
    """Solve the Boltzmann equation with its collision integral."""
    mu, wmu = np.polynomial.legendre.leggauss(8)
    v = np.sqrt(2 * x)                # velocity in sqrt(kT/m)
    collision = np.eye(8) - 0.5 * np.tile(wmu, (8, 1))
    matrix = (np.sqrt(x)[:, None, None] * collision
              - 1j * w * np.eye(8))
    source = v[:, None] * mu[None, :]
    g = np.linalg.solve(matrix, source[:, :, None])[:, :, 0]
    current = 0.5 * np.sum(wmu * source * g, axis=1)
    population = dx * np.sqrt(x) * boltz
    return np.sum(population * current) / np.sum(population)


def closed_s(w):
    mp.mp.dps = 40
    a = mp.mpf(w)**2
    return float((1 - a + a**2 * mp.exp(a) * mp.e1(a)) / mp.gamma(2.5))


# Kinetic solution against the closed form of the whole curve
for w_test in (0.3, 1.0, 3.0, 8.0):
    assert abs(kinetic_s(w_test).real / closed_s(w_test) - 1) < 1e-6
    assert abs(re_s(w_test) / closed_s(w_test) - 1) < 1e-6

# Dc limit, tail and inertial response from the kinetic solution
t_dc = 4 / (3 * np.sqrt(pi))
rate_hf = 8 / (3 * np.sqrt(pi))
factor = 32 / (9 * pi)
dc_num = kinetic_s(1e-5).real
far = kinetic_s(300.0)
tail_num = 300.0**2 * far.real
assert abs(dc_num / t_dc - 1) < 1e-6
assert abs(tail_num / rate_hf - 1) < 1e-4      # remainder 3/w^2 = 3e-5
assert abs(dc_num * tail_num / factor - 1) < 1e-4
assert abs(300.0 * far.imag - 1) < 1e-4        # remainder 2.5/w^2
tail_coeff = (1 - 30.0**2 * kinetic_s(30.0).real / rate_hf) * 30.0**2
assert abs(tail_coeff - 3) < 0.03              # next term 12/w^2
curv = (1 - kinetic_s(0.01).real / t_dc) / (0.01 * t_dc)**2
assert abs(curv / (9 * pi / 16) - 1) < 3e-3    # next term w^2 ln w

# Absorbed power from direct time integration of the driven motion
w_drive, per_cycle, cycles = 5.0, 200, 30
dt = 2 * pi / w_drive / per_cycle
relax = np.sqrt(x)
j = np.zeros_like(x)
power = 0.0
for step in range(per_cycle * cycles):
    t = step * dt
    c0, c1, c2 = np.cos(w_drive * np.array([t, t + dt / 2, t + dt]))
    if step >= per_cycle * (cycles - 1):
        power += avg(j) * c0 / per_cycle
    k1 = c0 - relax * j
    k2 = c1 - relax * (j + dt / 2 * k1)
    k3 = c1 - relax * (j + dt / 2 * k2)
    k4 = c2 - relax * (j + dt * k3)
    j = j + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
assert abs(power / (0.5 * closed_s(w_drive)) - 1) < 1e-3


# Frequency integral, and comparison with the Drude curve fitted to dc
def drude(w):
    return t_dc / (1 + (w * t_dc)**2)


def area(func, lo, hi):
    phi = lo + (hi - lo) * (nodes + 1) / 2
    vals = np.array([func(np.tan(p)) / np.cos(p)**2 for p in phi])
    return np.sum(gl_weights * vals) * (hi - lo) / 2


def gap(w):
    return re_s(w) - drude(w)


weight = area(re_s, 0, pi / 2)
assert abs(weight / (pi / 2) - 1) < 1e-6
scan = np.array([gap(w) for w in np.logspace(-1.5, 2.5, 400)])
crossings = int(np.sum(scan[1:] * scan[:-1] < 0))
assert crossings == 1 and scan[0] < 0 < scan[-1]
w_cross = brentq(gap, 0.1, 50)
lost = -area(gap, 0, np.arctan(w_cross))
gained = area(gap, np.arctan(w_cross), pi / 2)
assert lost > 0 and abs(lost / gained - 1) < 1e-4
dip = minimize_scalar(lambda w: re_s(w) / drude(w),
                      bounds=(0.05, w_cross), method="bounded")


# Golden-rule absorption for a finite photon energy, in units 1/tau0
def quantum_rate(u):
    mean = np.sum(dx * np.sqrt(x) * boltz * (2 * x + u)
                  * np.sqrt(x + u)) / gamma(1.5)
    return -np.expm1(-u) / (3 * u) * mean


def quantum_factor(u):
    return np.sinh(u / 2) / (u / 2) * u**2 / 8 * kv(2, u / 2)


assert abs(quantum_rate(1e-3) / rate_hf - 1) < 1e-5
for u_test in (0.3, 1.0, 3.0):
    ratio_q = quantum_rate(u_test) / rate_hf
    assert abs(ratio_q / quantum_factor(u_test) - 1) < 1e-5
assert abs((1 - quantum_factor(0.05)) / 0.05**2 * 48 - 1) < 0.05

# Worked example: high-purity n-type silicon, rough typical inputs
e, hbar, m0, eps0 = sc.e, sc.hbar, sc.m_e, sc.epsilon_0
temp, mob_cm, n_cm, freq = 77.0, 15000.0, 1e13, 1e12
m_long, m_trans, eps_r = 0.92, 0.19, 11.7
m_rel = 3 / (1 / m_long + 2 / m_trans)
m_dos = (m_long * m_trans**2)**(1 / 3) * m0
mass, n, mob, kT = m_rel * m0, n_cm * 1e6, mob_cm * 1e-4, sc.k * temp
omega = 2 * pi * freq
tau_dc = mob * mass / e
tau0 = tau_dc / t_dc
w_ex, u_ex = omega * tau0, hbar * omega / kT
unit = n * e**2 * tau0 / mass
sig_dc, sig_true = n * e * mob, unit * re_s(w_ex)
sig_drude = unit * drude(w_ex)
index = np.sqrt(eps_r)
to_alpha = 1 / (eps0 * sc.c * index) / 100
path = np.sqrt(2 * kT / mass) * tau0

# Neglected effects, each as a change of the limiting factor
base = avg(x**-0.5) * avg(x**0.5)


def changed(extra_rate):
    total = np.sqrt(x) + extra_rate * tau0
    return 100 * (avg(1 / total) * avg(total) / base - 1)


share_l = (1 / m_long) / (1 / m_long + 2 / m_trans)
tau_ratio = 0.67                      # rough tau_long/tau_trans
aniso = ((1 - share_l + share_l * tau_ratio)
         * (1 - share_l + share_l / tau_ratio) - 1) * 100
nonpar = 0.5                          # rough, 1/eV
b = nonpar * kT / e
band = x * (1 + b * x)
dos = np.sqrt(band) * (1 + 2 * b * x)
nv2 = band**1.5 / (1 + 2 * b * x)
wt = dx * boltz
np_weight = (2 / 3 * np.sum(wt * nv2) / np.sum(wt * dos) - 1) * 100
np_factor = (np.sum(wt * nv2 / dos) * np.sum(wt * nv2 * dos)
             / np.sum(wt * nv2)**2 / base - 1) * 100
eps = eps0 * eps_r
screen2 = eps * kT / (e**2 * n)
beta = 8 * m_dos * x * kT * screen2 / hbar**2
imp = (n * e**4 / (16 * pi * np.sqrt(2 * m_dos) * eps**2)
       * (x * kT)**-1.5 * (np.log1p(beta) - beta / (1 + beta)))
# intervalley phonons: energy meV, final valleys, coupling 1e8 eV/cm
phonons = [(12, 1, 0.5), (19, 1, 0.8), (62, 1, 11),
           (19, 4, 0.3), (47, 4, 2), (59, 4, 2)]
inter = np.zeros_like(x)
for mev, valleys, coupling in phonons:
    quantum = mev * 1e-3 * e
    occ = 1 / np.expm1(quantum / kT)
    strength = ((coupling * 1e10 * e)**2 * m_dos**1.5 * valleys
                / (np.sqrt(2) * pi * 2330 * hbar**2 * quantum))
    inter += strength * (occ * np.sqrt(x * kT + quantum) + (occ + 1)
                         * np.sqrt(np.maximum(x * kT - quantum, 0)))
n_band = 12 * (m_dos * kT / (2 * pi * hbar**2))**1.5
n_donor = n_band / 2 * np.exp(-0.045 * e / kT)
plasma = n * e**2 / (eps * mass) / omega**2
nonlocal_ = np.sqrt(2 * kT / mass) * index / sc.c


def show(label, value, unit_name="", form=".4g"):
    print(f"{label}: {value:{form}} {unit_name}".rstrip())


show("<tau>/tau0", dc_num, form=".5f")
show("<1/tau>*tau0", rate_hf, form=".5f")
show("32/(9 pi)", factor, form=".5f")
show("kinetic solution, factor at w=300", dc_num * tail_num, form=".5f")
show("frequency integral/(pi/2)", weight / (pi / 2), form=".7f")
show("w Im S at w=300", 300 * far.imag, form=".5f")
show("<tau^3>/<tau>^3, formula", 9 * pi / 16, form=".4f")
show("same, from kinetic curve", curv, form=".4f")
show("crossing omega*tau0", w_cross, form=".3f")
show("crossing omega*<tau>", w_cross * t_dc, form=".3f")
show("lowest true/Drude ratio", dip.fun, form=".4f")
show("  at omega*<tau>", dip.x * t_dc, form=".3f")
show("weight moved to tail", 100 * lost / (pi / 2), "%", ".2f")
show("temperature", temp, "K")
show("mobility (rough)", mob_cm, "cm2/Vs", ".0f")
show("density", n_cm, "cm^-3", ".1e")
show("long., mass (rough)", m_long, "m0")
show("trans. mass (rough)", m_trans, "m0")
show("conductivity mass", m_rel, "m0")
show("relative permittivity (rough)", eps_r)
show("frequency", freq / 1e12, "THz")
show("<tau>", tau_dc * 1e12, "ps")
show("tau0", tau0 * 1e12, "ps")
show("omega*tau0", w_ex)
show("omega*<tau>", omega * tau_dc)
show("rate from dc mobility", 1e-12 / tau_dc, "1/ps")
show("high-frequency rate", 1e-12 * rate_hf / tau0, "1/ps")
show("dc conductivity", sig_dc / 100, "S/cm")
show("Re sigma at 1 THz, true", sig_true / 100, "S/cm")
show("Re sigma at 1 THz, Drude from dc", sig_drude / 100, "S/cm")
show("their ratio", sig_true / sig_drude, form=".4f")
show("absorption coefficient, true", sig_true * to_alpha, "1/cm")
show("absorption coefficient, Drude", sig_drude * to_alpha, "1/cm")
show("total weight, true", unit * weight / tau0 * 1e-14, "S/(cm ps)")
show("total weight, pi n e^2/(2m)", pi * n * e**2 / (2 * mass) * 1e-14,
     "S/(cm ps)")
show("mean free path", path * 1e9, "nm")
show("photon energy/kT", u_ex)
show("quantum change of tail", 100 * (quantum_factor(u_ex) - 1), "%", ".2f")
show("tau_long/tau_trans (rough)", tau_ratio)
show("anisotropic tau, change of factor", aniso, "%", ".2f")
show("nonparabolicity (rough)", nonpar, "1/eV")
show("nonparabolic change of factor (optical mass)", np_factor, "%", ".2f")
show("nonparabolic change of weight", np_weight, "%", ".2f")
show("impurity/acoustic mean rate", 100 * avg(imp) * tau0 / rate_hf,
     "%", ".2f")
show("impurity change of factor (static rate)", changed(imp), "%", ".2f")
show("intervalley/acoustic mean rate", 100 * avg(inter) * tau0 / rate_hf,
     "%", ".2f")
show("intervalley change of factor", changed(inter), "%", ".2f")
show("density/band density of states", n / n_band, form=".1e")
show("neutral donors (45 meV, rough)", 100 * n / (n + n_donor), "%", ".2f")
show("(plasma frequency/omega)^2", plasma, form=".1e")
show("thermal speed/light speed in Si", nonlocal_, form=".1e")
print("tests ok")
```

It prints:

```
<tau>/tau0: 0.75225
<1/tau>*tau0: 1.50451
32/(9 pi): 1.13177
kinetic solution, factor at w=300: 1.13173
frequency integral/(pi/2): 1.0000000
w Im S at w=300: 0.99997
<tau^3>/<tau>^3, formula: 1.7671
same, from kinetic curve: 1.7656
crossing omega*tau0: 2.276
crossing omega*<tau>: 1.712
lowest true/Drude ratio: 0.9332
  at omega*<tau>: 0.688
weight moved to tail: 2.64 %
temperature: 77 K
mobility (rough): 15000 cm2/Vs
density: 1.0e+13 cm^-3
long., mass (rough): 0.92 m0
trans. mass (rough): 0.19 m0
conductivity mass: 0.2583 m0
relative permittivity (rough): 11.7
frequency: 1 THz
<tau>: 2.203 ps
tau0: 2.929 ps
omega*tau0: 18.4
omega*<tau>: 13.84
rate from dc mobility: 0.4539 1/ps
high-frequency rate: 0.5137 1/ps
dc conductivity: 0.02403 S/cm
Re sigma at 1 THz, true: 0.0001407 S/cm
Re sigma at 1 THz, Drude from dc: 0.0001248 S/cm
their ratio: 1.1277
absorption coefficient, true: 0.0155 1/cm
absorption coefficient, Drude: 0.01374 1/cm
total weight, true: 0.01714 S/(cm ps)
total weight, pi n e^2/(2m): 0.01714 S/(cm ps)
mean free path: 278.4 nm
photon energy/kT: 0.6233
quantum change of tail: -0.72 %
tau_long/tau_trans (rough): 0.67
anisotropic tau, change of factor: 1.38 %
nonparabolicity (rough): 0.5 1/eV
nonparabolic change of factor (optical mass): 0.83 %
nonparabolic change of weight: -1.63 %
impurity/acoustic mean rate: 0.67 %
impurity change of factor (static rate): -1.61 %
intervalley/acoustic mean rate: 8.97 %
intervalley change of factor: 3.29 %
density/band density of states: 2.8e-06
neutral donors (45 meV, rough): 0.49 %
(plasma frequency/omega)^2: 2.7e-04
thermal speed/light speed in Si: 1.1e-03
tests ok
```
